# Classical Wigner correlation functions and their exactness for harmonic potentials: test program

```python
"""Linearised semiclassical (classical Wigner) correlation function.

Result under test, for C(t) = Tr[A exp(iHt) B exp(-iHt)]:
    C_LSC(t) = (1/2 pi) Int dq dp A_W(q,p) B_W(q_t,p_t)
A_W, B_W : Wigner transforms; (q_t,p_t) : classical trajectory from (q,p).
It is exact when the potential is at most quadratic, and at t = 0 always.
Reduced units: hbar = m = omega = k_B = 1.  beta is the inverse temperature.
Potentials are V(q) = c*q + k*q^2/2 + g*q^4, stored as (c, k, g).
Quantum side: matrices on a uniform sinc grid.  Classical side: trajectories.
"""
import numpy as np

beta = 2.0
harmonic = (0.0, 1.0, 0.0)
quartic = (0.0, 1.0, 0.1)

n, h = 161, 0.15
x = (np.arange(n) - (n - 1) / 2) * h
dp = 0.1
p = np.arange(-90, 91) * dp


def potential(q, pot):
    c, k, g = pot
    return c * q + 0.5 * k * q * q + g * q * q * q * q


def slope(q, pot):
    c, k, g = pot
    return c + k * q + 4 * g * q * q * q


# ---------- quantum side ----------
index_diff = np.arange(n)[:, None] - np.arange(n)[None, :]
safe = np.where(index_diff == 0, 1, index_diff)
sign = np.where(index_diff % 2 == 0, 1.0, -1.0)
kinetic = np.where(index_diff == 0, np.pi**2 / 6, sign / safe**2) / h**2
momentum = -1j * np.where(index_diff == 0, 0.0, sign / safe) / h


def hamiltonian(pot):
    return kinetic + np.diag(potential(x, pot))


def thermal(pot):
    energy, vec = np.linalg.eigh(hamiltonian(pot))
    weight = np.exp(-beta * (energy - energy[0]))
    return (vec * (weight / weight.sum())) @ vec.T


def propagator(matrix, t):
    energy, vec = np.linalg.eigh(matrix)
    return (vec * np.exp(-1j * energy * t)) @ vec.T


def correlation(A, B, U):
    return np.trace(A @ U.conj().T @ B @ U)


# ---------- classical Wigner side ----------
def wigner(A):
    """Int dD exp(-ipD) <q+D/2|A|q-D/2> by direct summation, D = 2*s*h."""
    W = np.zeros((n, len(p)), complex)
    for j in range(n):
        reach = min(j, n - 1 - j)
        s = np.arange(-reach, reach + 1)
        W[j] = 2 * np.exp(-2j * h * np.outer(p, s)) @ A[j + s, j - s]
    return W


def verlet(q, mom, pot, step, count):
    force = -slope(q, pot)
    for _ in range(count):
        mom = mom + 0.5 * step * force
        q = q + step * mom
        force = -slope(q, pot)
        mom = mom + 0.5 * step * force
    return q, mom


def phase_average(W, values):
    return np.sum(W * values) * h * dp / (2 * np.pi)


Q0, P0 = np.meshgrid(x, p, indexing="ij")
DT = 0.005


def show(z):
    return f"{z.real:+.6f} {z.imag:+.6f}i"


# ---------- algebra of the sliced action difference, random paths ----------
rng = np.random.default_rng(3)
N, eps = 6, 0.3
test_pot = (0.4, 1.0, 0.1)
mean, delta = rng.normal(size=N + 1), rng.normal(size=N + 1)
end_weight = np.ones(N + 1)
end_weight[[0, -1]] = 0.5


def action(path):
    return (np.sum(np.diff(path)**2) / (2 * eps)
            - eps * np.sum(end_weight * potential(path, test_pot)))


def newton_residual(path):
    return ((path[2:] - 2 * path[1:-1] + path[:-2]) / eps
            + eps * slope(path[1:-1], test_pot))


p_first = (mean[1] - mean[0]) / eps + eps * slope(mean[0], test_pot) / 2
p_last = (mean[-1] - mean[-2]) / eps - eps * slope(mean[-1], test_pot) / 2
linear = (p_last * delta[-1] - p_first * delta[0]
          - np.sum(delta[1:-1] * newton_residual(mean)))
third_derivative = 24 * test_pot[2] * mean
cubic = -eps * np.sum(end_weight * third_derivative * delta**3) / 24
full = action(mean + delta / 2) - action(mean - delta / 2)
assert abs(full - linear - cubic) < 1e-10
assert abs(cubic) > 1e-5

# Jacobian of the Newton constraints with respect to x_2 ... x_N
jac = np.zeros((N - 1, N - 1))
for col in range(N - 1):
    shift = np.zeros(N + 1)
    shift[col + 2] = 1e-4
    jac[:, col] = (newton_residual(mean + shift)
                   - newton_residual(mean - shift)) / 2e-4
det_ratio = np.linalg.det(jac) * eps**(N - 1)
assert abs(det_ratio - 1) < 1e-6

print("Reduced units (hbar = m = omega = k_B = 1) throughout")
print(f"inverse temperature beta = {beta:.1f}; quartic g = {quartic[2]:.2f}")
print(f"random sliced path, N = {N}, step = {eps:.1f}:")
print(f"  full action difference = {full:.6f}")
print(f"  linear part = {linear:.6f}, cubic part = {cubic:.6f}")
print(f"  Jacobian determinant * step^(N-1) = {det_ratio:.6f}")

# ---------- harmonic oscillator: position autocorrelation ----------
position = np.diag(x)
rho_h = thermal(harmonic)
W_rho_h, W_rhoq_h = wigner(rho_h), wigner(rho_h @ position)
tau = np.tanh(beta / 2)
gauss = 2 * tau * np.exp(-tau * (Q0**2 + P0**2))
assert np.max(abs(W_rho_h - gauss)) < 1e-8
assert np.max(abs(W_rhoq_h - gauss * (Q0 + 1j * tau * P0))) < 1e-8
print(f"tanh(beta/2) = {tau:.6f}; coth(beta/2) = {1 / tau:.6f}")
q2_quantum = np.trace(rho_h @ position @ position)
print(f"harmonic <q^2>: quantum {q2_quantum:.6f}, classical {1 / beta:.6f}")
assert abs(q2_quantum - 0.5 / tau) < 1e-8
print("harmonic C_qq(t): diagonalisation | trajectories | closed form")
for t in (0.0, 1.0, 3.0):
    exact = correlation(rho_h @ position, position,
                        propagator(hamiltonian(harmonic), t))
    Qt, Pt = verlet(Q0, P0, harmonic, DT, round(t / DT))
    lsc = phase_average(W_rhoq_h, Qt)
    closed = 0.5 * (np.cos(t) / tau + 1j * np.sin(t))
    print(f"  t={t:.0f}: {show(exact)} | {show(lsc)} | {show(closed)}")
    assert abs(exact - closed) < 1e-7
    assert abs(lsc - exact) < 1e-5      # Verlet phase error is about 1e-6*t
    assert abs(phase_average(W_rho_h, Qt**2) - q2_quantum) < 1e-5

# ---------- general operators, density from the quartic potential ----------
rho_a = thermal(quartic)
A = rho_a @ position
W_rho_a, W_A = wigner(rho_a), wigner(A)


def bump(q):
    return np.exp(-2 * (q - 0.5)**2)


B = np.diag(bump(x))
print("A = rho_quartic*q, B = exp(-2(q-0.5)^2): exact | linearised")
cases = [("displaced harmonic", (0.3, 1.0, 0.0), 3.0),
         ("free particle", (0.0, 0.0, 0.0), 2.0),
         ("inverted parabola", (0.0, -1.0, 0.0), 1.0),
         ("quartic (control)", quartic, 3.0)]
for name, pot, t in cases:
    exact = correlation(A, B, propagator(hamiltonian(pot), t))
    Qt, Pt = verlet(Q0, P0, pot, DT, round(t / DT))
    lsc = phase_average(W_A, bump(Qt))
    print(f"  {name}, t={t:.0f}: {show(exact)} | {show(lsc)}")
    if pot[2] == 0:
        assert abs(exact - lsc) < 1e-5
    else:
        assert abs(exact - lsc) > 1e-3

# ---------- finite number of slices: identity before the limit ----------
slices, big_step = 4, 0.5
half_kick = np.exp(-0.5j * big_step * potential(x, harmonic))
one_slice = half_kick[:, None] * propagator(kinetic, big_step) * half_kick
sliced = correlation(A, B, np.linalg.matrix_power(one_slice, slices))
Qt, Pt = verlet(Q0, P0, harmonic, big_step, slices)
sliced_lsc = phase_average(W_A, bump(Qt))
unsliced = correlation(A, B, propagator(hamiltonian(harmonic),
                                        slices * big_step))
print(f"harmonic, same A and B, {slices} slices of {big_step:.1f}:")
print(f"  sliced quantum    {show(sliced)}")
print(f"  Verlet + Wigner   {show(sliced_lsc)}")
print(f"  unsliced quantum  {show(unsliced)}")
assert abs(sliced - sliced_lsc) < 1e-7
assert abs(sliced - unsliced) > 1e-4

# ---------- leading missing term: initial slope of Tr[A p^3(t)] ----------
H = hamiltonian(quartic)
p_cubed = momentum @ momentum @ momentum
slope_exact = np.trace(A @ (1j * (H @ p_cubed - p_cubed @ H))).real
tiny = 1e-3
p_plus = verlet(Q0, P0, quartic, tiny, 1)[1]
p_minus = verlet(Q0, P0, quartic, -tiny, 1)[1]
slope_lsc = phase_average(W_A, (p_plus**3 - p_minus**3) / (2 * tiny)).real
predicted_gap = 0.25 * np.trace(A @ np.diag(24 * quartic[2] * x)).real
print("quartic, initial slope of Tr[rho q p^3(t)]:")
print(f"  exact {slope_exact:.5f}, linearised {slope_lsc:.5f}")
print(f"  gap {slope_exact - slope_lsc:.5f}, predicted {predicted_gap:.5f}")
assert abs(slope_exact - slope_lsc - predicted_gap) < 1e-4
assert predicted_gap > 0.01

# ---------- quartic oscillator: position autocorrelation ----------
q2_exact = np.trace(A @ position).real
print(f"quartic oscillator, exact stationary <q^2> = {q2_exact:.5f}")
print("  t | Re C_qq exact | Re C_qq linearised | linearised <q^2>_t")
Qt, Pt, now = Q0, P0, 0.0
errors, drifts = [], []
for t in (0.0, 1.0, 2.0, 4.0, 8.0, 12.0):
    Qt, Pt = verlet(Qt, Pt, quartic, DT, round((t - now) / DT))
    now = t
    exact = correlation(A, position, propagator(H, t))
    lsc = phase_average(W_A, Qt)
    coarse = 2 * phase_average(W_A[:, ::2], Qt[:, ::2])
    assert abs(coarse - lsc) < 1e-5     # momentum grid is converged
    q2_lsc = phase_average(W_rho_a, Qt**2).real
    errors.append(abs(exact - lsc))
    drifts.append(abs(q2_lsc - q2_exact))
    print(f"  {t:4.0f} | {exact.real:+.5f} | {lsc.real:+.5f} | {q2_lsc:.5f}")
print(f"largest |C_qq error| at these times = {max(errors):.5f}")
print(f"largest <q^2> drift at these times = {max(drifts):.5f}")
assert errors[0] < 1e-8 and drifts[0] < 1e-8
assert max(errors) > 0.01
assert max(drifts) > 5e-4

print("every check passed")
```

Running it gives:

```
Reduced units (hbar = m = omega = k_B = 1) throughout
inverse temperature beta = 2.0; quartic g = 0.10
random sliced path, N = 6, step = 0.3:
  full action difference = 59.633876
  linear part = 60.152977, cubic part = -0.519101
  Jacobian determinant * step^(N-1) = 1.000000
tanh(beta/2) = 0.761594; coth(beta/2) = 1.313035
harmonic <q^2>: quantum 0.656518, classical 0.500000
harmonic C_qq(t): diagonalisation | trajectories | closed form
  t=0: +0.656518 +0.000000i | +0.656518 +0.000000i | +0.656518 +0.000000i
  t=1: +0.354718 +0.420735i | +0.354717 +0.420737i | +0.354718 +0.420735i
  t=3: -0.649948 +0.070560i | -0.649948 +0.070559i | -0.649948 +0.070560i
A = rho_quartic*q, B = exp(-2(q-0.5)^2): exact | linearised
  displaced harmonic, t=3: -0.186979 +0.027044i | -0.186979 +0.027043i
  free particle, t=2: +0.014756 +0.034717i | +0.014756 +0.034717i
  inverted parabola, t=1: +0.047830 +0.039532i | +0.047830 +0.039532i
  quartic (control), t=3: -0.148793 -0.067411i | -0.150820 -0.044563i
harmonic, same A and B, 4 slices of 0.5:
  sliced quantum    -0.043508 +0.106440i
  Verlet + Wigner   -0.043508 +0.106440i
  unsliced quantum  -0.043728 +0.109425i
quartic, initial slope of Tr[rho q p^3(t)]:
  exact -1.59792, linearised -1.88536
  gap 0.28744, predicted 0.28744
quartic oscillator, exact stationary <q^2> = 0.47906
  t | Re C_qq exact | Re C_qq linearised | linearised <q^2>_t
     0 | +0.47906 | +0.47906 | 0.47906
     1 | +0.15749 | +0.15800 | 0.48356
     2 | -0.37178 | -0.36058 | 0.49285
     4 | +0.10172 | +0.08299 | 0.50248
     8 | -0.39426 | -0.27380 | 0.47546
    12 | -0.19853 | -0.02914 | 0.48550
largest |C_qq error| at these times = 0.21428
largest <q^2> drift at these times = 0.02342
every check passed
```
